\section*{The Fringing Field at the Edge of a Half-Plane Dipole Sheet}

\section{Directly above the edge}

Take first a dipole sheet that fills the whole plane $z=0$ in a homogeneous dielectric of permittivity $\varepsilon$. Its dipole moment per area $P$ points along $+z$. It can be pictured as charge $+s$ per area on top of charge $-s$, a small distance $d$ apart, with $P=sd$. These are the embedded charges; the response of the dielectric is contained in $\varepsilon$. The field between the layers is $s/\varepsilon$, directed downwards, so the potential rises on crossing the sheet upwards by
\begin{equation}
\Delta=\frac{s}{\varepsilon}\,d=\frac{P}{\varepsilon}.
\label{eq:step}
\end{equation}
Outside, the fields of the two layers cancel. The potential is therefore constant on each side, and reflection in the plane reverses the dipoles, so the constants are $+\Delta/2$ above and $-\Delta/2$ below.

Now remove the half with $x<0$. At a point directly above the line $x=0$, the two halves of the full sheet were mirror images and contributed equally. The remaining half gives
\begin{equation}
V(0,z>0)=\frac12\cdot\frac{\Delta}{2}=\frac{\Delta}{4}.
\label{eq:quarter}
\end{equation}
Far over the covered side the potential must return to $\Delta/2$, and far over the bare side it must fall to zero. Moving sideways at fixed height thus changes the potential by $\Delta/2$, not by $\Delta$. This change takes place over a distance set by $z$, the only length in the problem, so the lateral field must scale as $\Delta/z$. Two derivations supply the profile and the factor.

\section{First derivation: summing the dipoles}

The sheet occupies $x'>0$, all $y'$, and $z'=0$. An area $dx'dy'$ carries the moment $P\,dx'dy'$ along $z$. The potential of a point dipole in a uniform dielectric gives
\begin{equation}
dV=\frac{Pz\,dx'dy'}{4\pi\varepsilon\,[(x-x')^2+(y-y')^2+z^2]^{3/2}} .
\end{equation}
Nothing depends on $y$, so set $y=0$. With $a^2=(x-x')^2+z^2$ and $y'=a\tan u$, we have $dy'=a\sec^2u\,du$ and $(a^2+y'^2)^{3/2}=a^3\sec^3u$. Hence
\begin{equation}
\int_{-\infty}^{\infty}\frac{dy'}{(a^2+y'^2)^{3/2}}
=\frac1{a^2}\int_{-\pi/2}^{\pi/2}\cos u\,du=\frac{2}{a^2}.
\end{equation}
Each strip parallel to the edge acts as a line dipole. Using $P/\varepsilon=\Delta$, the sum over strips is
\begin{equation}
V=\frac{\Delta z}{2\pi}\int_0^\infty\frac{dx'}{(x'-x)^2+z^2}.
\label{eq:strips}
\end{equation}
Put $w=x'-x$, which runs from $-x$ to $\infty$:
\begin{equation}
\int_{-x}^{\infty}\frac{dw}{w^2+z^2}
=\frac1{|z|}\left[\frac{\pi}{2}+\arctan\frac{x}{|z|}\right].
\end{equation}
The prefactor $z/|z|$ is the sign of $z$. Since the arctangent is odd, $\operatorname{sgn}(z)\arctan(x/|z|)=\arctan(x/z)$, and
\begin{equation}
\boxed{V(x,z)=\frac{\Delta}{2\pi}\left[\frac{\pi}{2}\operatorname{sgn}(z)+\arctan\frac{x}{z}\right],\qquad z\neq0.}
\label{eq:V}
\end{equation}

For $z>0$ this tends to $\Delta/2$ as $x\to\infty$ and to zero as $x\to-\infty$, and it equals $\Delta/4$ at $x=0$, as in (\ref{eq:quarter}). As $z\to0^\pm$ with $x>0$, the values are $\pm\Delta/2$, whose difference is the step. With $x<0$ both limits vanish, so there is no step where there are no dipoles.

To find the field, use
\begin{equation}
\frac{\partial}{\partial x}\arctan\frac{x}{z}=\frac{1/z}{1+x^2/z^2}=\frac{z}{x^2+z^2},
\end{equation}
and likewise $\partial_z\arctan(x/z)=-x/(x^2+z^2)$. With $\mathbf E=-\nabla V$,
\begin{equation}
E_x=-\frac{\Delta}{2\pi}\frac{z}{x^2+z^2},\qquad
E_z=\frac{\Delta}{2\pi}\frac{x}{x^2+z^2}.
\label{eq:E}
\end{equation}
At fixed $z$ the numerator of $E_x$ is constant and the denominator is smallest at $x=0$. Therefore
\begin{equation}
\boxed{\max_x|E_x|=\frac{\Delta}{2\pi|z|}.}
\label{eq:max}
\end{equation}
The field falls to half this value when $x^2+z^2=2z^2$, that is at $x=\pm|z|$, so the full width at half maximum is $2|z|$. Here $\Delta$ is the step across the sheet. In terms of the lateral change $\Delta/2$, the same maximum reads $(\Delta/2)/(\pi|z|)$.

\section{Second derivation: the angle around the edge}

Use polar coordinates about the edge, $x=r\cos\theta$ and $z=r\sin\theta$, with $0<\theta<2\pi$. The upper face of the sheet is $\theta=0$, the bare half-plane is $\theta=\pi$, and the lower face is $\theta=2\pi$.

The ideal geometry contains no length, and the only source strength is $\Delta$, a voltage. With the potential set to zero on the bare half-plane, $V/\Delta$ is a dimensionless function of position that cannot depend on $r$, because there is no length to divide $r$ by. So $V=V(\theta)$. Away from the sheet there is no charge, and Laplace's equation reduces to
\begin{equation}
\frac1{r^2}\frac{d^2V}{d\theta^2}=0
\quad\Longrightarrow\quad V=A+B\theta .
\end{equation}
The zero at $\theta=\pi$ gives $A=-\pi B$. The step condition is $V(0)-V(2\pi)=-2\pi B=\Delta$, so
\begin{equation}
V=\frac{\Delta}{2\pi}(\pi-\theta).
\label{eq:angle}
\end{equation}
For $z>0$, $\theta=\pi/2-\arctan(x/z)$; for $z<0$, $\theta=3\pi/2-\arctan(x/z)$. Inserting these gives $\pi-\theta=\pm\pi/2+\arctan(x/z)$, which is (\ref{eq:V}).

The field has only an angular component,
\begin{equation}
E_\theta=-\frac1r\frac{dV}{d\theta}=\frac{\Delta}{2\pi r}.
\label{eq:circle}
\end{equation}
Its lines are circles around the edge, leading from the positive face to the negative one. A path of length $2\pi r$ joins the two faces, the field is constant along it, and the total drop is $\Delta$: this is the origin of the $2\pi$. At height $z$ the nearest point to the edge has $r=|z|$, and there the circle runs horizontally. The lateral maximum is therefore also the maximum of the total field at that height.

\section{What each derivation assumes}

The sum assumes superposition and the point-dipole potential of an unbounded uniform medium. It does not need a straight edge or uniform strength, so it extends to strips, gradual edges and random sites. It fails once the permittivity varies in space, because the potential of each dipole is then different.

The angular argument needs local conditions and the absence of any length. It also needs the edge to carry no net charge. A line charge $\lambda$ there would add $-(\lambda/2\pi\varepsilon)\ln r$ to the potential, and its field also falls as $1/r$. It is absent because every piece of the sheet is neutral; the sum has this built in. A strip width or a gate distance introduces a length and ends the argument, but a change of permittivity at $z=0$ does not.

Let the permittivity be $\varepsilon_1$ for $z>0$ and $\varepsilon_2$ for $z<0$, with $\Delta$ still the step across the sheet. Then $V_i=B_i(\theta-\pi)$ in each half. The normal displacement is continuous, since the sheet has no net charge, so $\varepsilon_1B_1=\varepsilon_2B_2$. The step gives $-\pi(B_1+B_2)=\Delta$. Solving for $B_1$, the field at height $z$ above the edge in medium 1 is
\begin{equation}
|E_x|=\frac{|B_1|}{z}=\frac{\Delta}{\pi z}\,\frac{\varepsilon_2}{\varepsilon_1+\varepsilon_2}.
\label{eq:two}
\end{equation}
Equal permittivities return (\ref{eq:max}). For $\varepsilon_2\gg\varepsilon_1$ the result doubles to $\Delta/(\pi z)$: the second medium then holds almost no field, and the whole step falls across the half-circle in medium 1.

\section{A dipole edge in a gate stack}

Consider a dipole layer at the interface between SiO$_2$ and HfO$_2$, with $\Delta=0.30$~V, ending abruptly along a line. The silicon surface is $1.0$~nm away, and $z$ is counted from the sheet towards the silicon. The homogeneous model uses the relative permittivity $3.9$ of SiO$_2$ everywhere. From (\ref{eq:max}),
\begin{equation}
\max|E_x|=\frac{0.30\ \text{V}}{2\pi(1.0\ \text{nm})}=0.0477\ \text{V/nm}=0.477\ \text{MV/cm}.
\end{equation}
The permittivity cancels because $\Delta$ is given. It enters the required dipole density, $P=\varepsilon\Delta=1.04\times10^{-11}$~C/m. The potential at the silicon surface changes by $0.150$~V from the bare to the covered side, half of it within $1$~nm of the edge on either side: from $0.0375$~V at $x=-1$~nm to $0.1125$~V at $x=1$~nm. Doubling the distance halves the peak to $0.239$~MV/cm.

\subsection{Thickness, shape and graininess}

Give the layer a charge separation $d=0.20$~nm. A charged strip is a line charge, with field $s\,dx'/(2\pi\varepsilon\rho)$ at distance $\rho$. Above the edge, with the positive layer at distance $h_1=z-d/2$ and the negative one at $h_2=z+d/2$,
\begin{align}
|E_x|&=\frac{s}{2\pi\varepsilon}\int_0^\infty\left[\frac{x'}{x'^2+h_1^2}-\frac{x'}{x'^2+h_2^2}\right]dx'\nonumber\\
&=\frac{\Delta}{2\pi d}\ln\frac{h_2}{h_1}
\simeq\frac{\Delta}{2\pi z}\left(1+\frac{d^2}{12z^2}\right),
\end{align}
where $s/\varepsilon=\Delta/d$ and the logarithm was expanded in $d/2z$. The peak rises by $0.3\,\%$. The $1/z$ divergence of (\ref{eq:max}) belongs to the ideal sheet; with finite $d$, a weaker, logarithmic divergence remains at the sharp edges of the charged layers, where $h_1\to0$. Formula (\ref{eq:max}) reaches $10$~MV/cm, a rough breakdown field of the oxide, at $0.048$~nm, which is inside the dipole layer. At the silicon surface the edge field is about $5\,\%$ of that rough value; the vertical gate field is not included in this comparison. The field is not small by the standards of silicon: the lateral component is continuous across the surface, and it exceeds the nominal bulk breakdown field of silicon, roughly $0.3$~MV/cm. It cannot cause breakdown there by itself, because the whole potential drop, at most $\Delta=0.30$~V, is well below the band gap.

If the covered region is a strip $L=10$~nm wide, its second edge contributes with opposite sign. From (\ref{eq:E}), the field above the first edge is reduced by the fraction $z^2/(L^2+z^2)=1/101$, or $1\,\%$.

A gradual edge matters more. If the dipole density rises linearly over a width $b$, the field above the centre is the average of (\ref{eq:E}) over edge positions from $-b/2$ to $b/2$:
\begin{equation}
|E_x|=\frac{\Delta}{2\pi b}\int_{-b/2}^{b/2}\frac{z\,dx}{x^2+z^2}
=\frac{\Delta}{\pi b}\arctan\frac{b}{2z}.
\end{equation}
For $b=2z$ this is $\pi/4$ of the sharp-edge value, a reduction of $21\,\%$.

The dipoles are also discrete. Let independent random sites have density $n$, each with moment $P/n$. A site at $(x',y')$ gives a lateral field of size $3\Delta zx'/(4\pi n r^5)$ above the edge. For independent sites the variance is $n$ times the integral of the square of this field. In plane polar coordinates, with $x'=\rho\cos\phi$, the angular integral of $\cos^2\phi$ over the half-plane is $\pi/2$. The radial one, with $u=\rho^2$, is
\begin{equation}
\frac12\int_0^\infty\frac{u\,du}{(u+z^2)^5}
=\frac12\left[\frac1{3z^6}-\frac1{4z^6}\right]=\frac1{24z^6}.
\end{equation}
Thus
\begin{equation}
\sigma_E^2=\frac{9\Delta^2z^2}{16\pi^2n}\cdot\frac{\pi}{2}\cdot\frac{1}{24z^6},
\qquad
\sigma_E=\frac{\Delta}{z^2}\sqrt{\frac{3}{256\pi n}} .
\end{equation}
For $n=4.0$~nm$^{-2}$, $\sigma_E=0.092$~MV/cm, which is $19\,\%$ of the mean field. Sampling 4000 random arrangements within $12$~nm of the point gave an rms fluctuation of $0.092$~MV/cm and a mean of $0.474$~MV/cm. Relative to the mean, the fluctuation falls as $1/(z\sqrt n)$. For independent random sites the smooth formula therefore describes an average over arrangements, and a single short stretch of edge can depart noticeably from it. The scatter comes from the randomness, not from discreteness as such: a square lattice of the same density, with its first row half a spacing inside the edge, changes the peak by only about $2\,\%$. Nor is the scatter special to the edge: far over the covered side the angular integral doubles, and the rms lateral field is $\sqrt2\,\sigma_E=0.13$~MV/cm about a zero mean.

\subsection{Layers, gate and carriers}

The real sequence is silicon, oxide of thickness $a=1.0$~nm, the sheet, HfO$_2$ of thickness $t=2.0$~nm, and a metal gate. Resolve the step along $x$ into waves of wavenumber $k$, and let $T(k)$ be the potential amplitude at the silicon surface per unit step. With $w$ measured from that surface towards the gate, the amplitudes are
\begin{align}
\text{silicon:}&\quad Te^{\kappa w},\qquad \kappa^2=k^2+1/\ell^2,\nonumber\\
\text{oxide:}&\quad T(\cosh kw+q\sinh kw),\qquad q=\frac{\varepsilon_{\rm Si}\kappa}{\varepsilon_{\rm ox}k},\nonumber\\
\text{HfO}_2\text{:}&\quad C\sinh k(a+t-w).
\end{align}
Here $\ell$ is the screening length of carriers in silicon, infinite if there are none. The value of $q$ makes the normal displacement continuous at the silicon surface, and the last form vanishes at the gate. At the sheet, the displacement and step conditions are
\begin{align}
\varepsilon_{\rm ox}T(\sinh ka+q\cosh ka)&=-\varepsilon_{\rm hk}C\cosh kt,\nonumber\\
T(\cosh ka+q\sinh ka)-C\sinh kt&=1.
\end{align}
Eliminating $C$ gives
\begin{equation}
\frac1T=\cosh ka+q\sinh ka+\frac{\varepsilon_{\rm ox}}{\varepsilon_{\rm hk}}\tanh kt\,(\sinh ka+q\cosh ka).
\label{eq:T}
\end{equation}
A unit step at $x=0$ is $\frac12+\frac1\pi\int_0^\infty k^{-1}\sin kx\,dk$. Multiplying each wave by $\Delta T$ and differentiating,
\begin{equation}
|E_x(x)|=\frac{\Delta}{\pi}\left|\int_0^\infty T(k)\cos kx\,dk\right|.
\end{equation}
Since $T>0$, the maximum is again at $x=0$. For equal permittivities, no carriers and a distant gate, $T=e^{-ka}/2$, and the integral returns $\Delta/(2\pi a)$.

With relative permittivities $11.7$, $3.9$ and $20$ and no carriers, the maximum is $0.509$~MV/cm, $7\,\%$ above the homogeneous value. This closeness results from opposing changes, chiefly the two permittivity contrasts. Silicon alone would halve the homogeneous value to $0.239$~MV/cm, HfO$_2$ alone would raise it to $0.799$~MV/cm by (\ref{eq:two}), and both together with a distant gate give $0.456$~MV/cm; the gate then adds about $0.05$~MV/cm. In terms of waves, at small $k$, $T$ tends to $1$ instead of $1/2$ (it would tend to $0.63$ with a distant gate): the gate fixes the potential on one side, so the whole step appears on the other, and the lateral change is $0.300$~V instead of $0.150$~V. At large $k$, (\ref{eq:T}) gives $T\simeq0.42\,e^{-ka}$ instead of $0.5\,e^{-ka}$, so the sharp features are weaker. At a depth of $1.0$~nm inside the silicon, where carriers may reside, the field above the edge is $0.289$~MV/cm.

Carriers reduce the field at the silicon surface. For a density of $10^{19}$~cm$^{-3}$ at $300$~K, the nondegenerate Debye length is $1.29$~nm; the onset of degeneracy makes the true screening length slightly longer. Linear screening with this length lowers the surface maximum to $0.325$~MV/cm, $32\,\%$ below the homogeneous result, and the lateral change to $0.071$~V. This is only an estimate of size: linear screening requires potential changes well below the thermal voltage, $0.0259$~V, and that condition is not met. Where the step attracts carriers they screen more strongly than this, and where it repels them they screen less. The model also fills the silicon uniformly with carriers, whereas an inversion layer is confined near the surface. Finally, the screening is taken as local, although the thermal wavelength of electrons in silicon, $4.5$ to $10$~nm depending on the mass direction, exceeds the Debye length. Carriers respond less to waves with $k\sim1$~nm$^{-1}$, and a wavevector-dependent linear response with specular reflection at the surface raises the estimate to about $0.35$~MV/cm.

\subsection{Relation to real stacks}

Steps of a few tenths of a volt, an interfacial oxide about $1$~nm thick and HfO$_2$ about $2$~nm thick are roughly typical of high-k gate stacks with a dipole-forming oxide added. The site density and charge separation are round choices. The perfectly sharp, straight edge is an idealisation, and a transition $2$~nm wide would lower the homogeneous result by $21\,\%$. In the linear estimate, carrier screening lowers the average field at the silicon surface by about a third at the chosen density; the actual reduction depends on whether the step attracts or repels the carriers, and can be comparable to that from a gradual edge. For these parameters, $\Delta/(2\pi z)$ thus gives the scale of the lateral field, a few tenths of a MV/cm, but not its precise value. The main computed values are collected in the numerical output.

\section*{Calculated quantities}
\begin{verbatim}
step across sheet: 0.30 V
height z: 1.0 nm
relative permittivity SiO2: 3.9
dipole moment per area: 1.036e-11 C/m
profile at height z: x (nm), V (V), E_x, E_z (MV/cm)
 -5.0   0.0094  -0.0184  -0.0918
 -2.0   0.0221  -0.0955  -0.1910
 -1.0   0.0375  -0.2387  -0.2387
  0.0   0.0750  -0.4775   0.0000
  1.0   0.1125  -0.2387   0.2387
  2.0   0.1279  -0.0955   0.1910
  5.0   0.1406  -0.0184   0.0918
lateral potential change, ideal: 0.150 V
maximum lateral field: 0.0477 V/nm
maximum lateral field: 0.477 MV/cm
full width at half maximum: 2.0 nm
maximum at height 2z: 0.239 MV/cm
--- neglected effects ---
charge separation d: 0.20 nm
sheet charge: 5.18 uC/cm2
peak with thickness: 0.4791 MV/cm
thickness change: 0.34 %
site density: 4.0 per nm^2
moment per site: 0.78 debye
random-site rms field: 0.092 MV/cm
rms / maximum: 19.2 %
sampled mean field: 0.474 MV/cm
sampled rms field: 0.092 MV/cm
strip width: 10.0 nm
edge field of strip: 0.4727 MV/cm
strip change: -0.99 %
relative permittivity HfO2: 20.0
relative permittivity Si: 11.7
HfO2 thickness: 2.0 nm
layered stack, no carriers: 0.509 MV/cm
change from ideal: 6.6 %
lateral change, no carriers: 0.300 V
carrier density: 1.0e+19 cm^-3
temperature: 300 K
Debye length: 1.29 nm
layered stack, carriers: 0.325 MV/cm
change from ideal: -31.9 %
lateral change, carriers: 0.071 V
carrier depth in Si: 1.0 nm
stack field there, no carriers: 0.289 MV/cm
thermal voltage: 0.0259 V
ideal lateral change / (kT/q): 5.80
rough breakdown field: 10 MV/cm
maximum / breakdown: 4.8 %
ideal field = breakdown at: 0.048 nm
\end{verbatim}
